# Why electron-affinity differences miss heterojunction offsets: the interface dipole

## What form a correction can have

Let semiconductor A lie on the left and B on the right of a flat interface, with $z$ increasing from A to B. The electron affinity $\chi$ is the energy from the conduction edge up to the vacuum level just outside a free surface. Anderson's rule puts the two vacuum levels at the same height and reads off

$$\Delta E_c\equiv E_c^B-E_c^A=\chi_A-\chi_B .$$

Suppose that charge rearranges when the bodies touch. Let $\delta\rho(z)$ be the change of charge density, averaged over the plane of the interface. It adds to $\Delta E_c$ an electrostatic energy $D$, whose form follows almost entirely from dimension and symmetry.

Electrostatics is linear, so $D=(e/\epsilon_0)\int f(z)\,\delta\rho(z)\,dz$ with some weight $f$. Here $e>0$ is the elementary charge. Since $\delta\rho\,dz$ is a charge per area, $e\,\delta\rho\,dz/\epsilon_0$ is an energy per length, and $f$ must be a length. Poisson's equation for the total charge contains no length of its own, so $f$ is proportional to $z$ on each side of the origin. Mirroring the charge density exchanges left and right and reverses the potential step, so $f(-z)=-f(z)$, and one constant serves both sides:

$$D=c\,\frac{e}{\epsilon_0}\int z\,\delta\rho(z)\,dz .$$

The correction is therefore a dipole moment per area, and it carries a sign. Moving the origin by $a$ adds a term proportional to $a\int\delta\rho\,dz$, which vanishes if the interface has no net charge. The number $c$ needs a calculation, given below: $c=-1$.

## A junction that breaks Anderson's rule

**The two materials.** Each material is a stack of 120 atomic planes, 0.25 nm apart. Per lateral cell of area $S=2.0\ \mathrm{nm^2}$, each plane has one orbital, one electron and one compensating positive charge. The orbital energy is $E_0$, measured from vacuum. Electrons hop between neighbouring planes with amplitudes $-t_s$ and $-t_w$ in alternation, and every slab begins and ends with a strong bond $t_s$.

In the bulk, let $a$ and $b$ be the amplitudes on the two planes of a repeat unit, and $k$ the phase advance per unit. The Schrödinger equation is

$$(E-E_0)a=-(t_s+t_we^{-ik})b,\qquad (E-E_0)b=-(t_s+t_we^{ik})a .$$

Inserting the second equation in the first gives

$$(E-E_0)^2=t_s^2+t_w^2+2t_st_w\cos k .$$

The right side is smallest at $k=\pi$, where it equals $(t_s-t_w)^2$. With one electron per plane and two spin states, the lower band is full and the upper one empty. The band edges are thus $E_0\pm(t_s-t_w)$.

Both materials have $t_s=2.0$ eV. Material A has $E_0=-4.5$ eV and $t_w=1.2$ eV, so its edges lie at $-5.3$ and $-3.7$ eV. Material B has $E_0=-5.1$ eV and $t_w=1.3$ eV, so its edges lie at $-5.8$ and $-4.4$ eV. These are round model parameters and represent no particular compound.

**Their surfaces.** These edges could still be shifted by a surface dipole, but the plain slab has none. Number the planes along the slab. Hopping links odd planes to even ones only. If a state has energy $E_0+\varepsilon$, reversing its amplitudes on the even planes therefore gives a state at $E_0-\varepsilon$ with the same density. All states together give one electron per plane and spin, so the lower half gives one half. Two spins make one electron per plane, which the positive charge cancels. Every plane is neutral, and no potential arises.

The computed slab affinities are $\chi_A=3.696$ eV and $\chi_B=4.395$ eV. The ionization energies, from the valence edge to vacuum, are $I_A=5.304$ eV and $I_B=5.805$ eV. They differ from the bulk edges by 4 to 5 meV because the slabs are finite. Setting $k=\pi+q$ with small $q$ gives

$$|E-E_0|\simeq\sqrt{(t_s-t_w)^2+t_st_wq^2}\simeq t_s-t_w+\frac{t_st_w}{2(t_s-t_w)}q^2 .$$

The longest standing wave in 60 repeat units has $q\simeq\pi/60$, which gives 4 meV for A and 5 meV for B.

Anderson's rule now predicts

$$\Delta E_c=3.696-4.395=-0.699\ \mathrm{eV}.$$

**Contact without tunnelling.** Place the slabs one plane spacing apart, but let no electron hop between them. The highest filled level of A, at $-5.304$ eV, lies below the lowest empty level of B, at $-4.395$ eV, so no electron gains by changing sides. All planes stay neutral. The gap of the joined system should be $I_A-\chi_B=0.909$ eV, and the computed value is 0.908 eV; the last digit is rounding. In this limit Anderson's rule holds.

**Contact with tunnelling.** Now let electrons hop across the interface with amplitude $-1.2$ eV. A's filled orbitals mix with B's empty ones and the reverse, and the odd–even argument fails because the two values of $E_0$ differ. Planes may become charged. A plane with charge $q_je$ per cell has the field $q_je/(2\epsilon_0S)$ on either side, directed away from it if $q_j>0$. Its potential is $-q_je|z-z_j|/(2\epsilon_0S)$. An electron has charge $-e$, so its energy on plane $i$ shifts by

$$V_i=\frac{e^2}{2\epsilon_0S}\sum_jq_j|z_i-z_j|,\qquad q_j=1-n_j ,$$

where $n_j$ is the number of electrons on plane $j$ per cell. The levels determine $n_j$, and $n_j$ determines $V_i$; the two are iterated until they agree. This is a mean-field treatment without exchange or correlation.

The result is a net transfer of 0.0327 electron per cell from A to B. B becomes negative near the interface, which raises the energy of electrons deeper in B. The dipole moment of the computed charges gives $D=+0.225$ eV, so the corrected prediction is

$$\Delta E_c=-0.699+0.225=-0.474\ \mathrm{eV}.$$

The offset can also be found without the dipole formula. One takes the part of the joined Hamiltonian that acts on A's planes, and the part that acts on B's, each with the potential of the joined system, and compares their band edges. This direct offset is $-0.474$ eV. For the valence edges, the affinity-type estimate is $I_A-I_B=-0.501$ eV, the corrected one is $-0.276$ eV, and the direct one is $-0.276$ eV. The full joined spectrum has a gap of 1.133 eV, against $0.909+0.225=1.134$ eV. In magnitude, Anderson's rule overstates the conduction offset by 0.225 eV, nearly half of the true value. This size belongs to the chosen parameters. It does not change with slab thickness, but $D$ is 0.16 eV for $S=4\ \mathrm{nm^2}$, 0.45 eV for $S=0.2\ \mathrm{nm^2}$, and 0.08 eV if the interface hopping is halved.

The transferred charge alone does not fix $D$. With $e/\epsilon_0=18.1$ V nm, the charge would have to move a distance

$$s=\frac{0.225\times2.0}{18.1\times0.0327}\ \mathrm{nm}=0.76\ \mathrm{nm}$$

to give this step. That is three plane spacings. A jump over a single spacing would give 0.07 eV. Counted bond by bond, the moment is the plane spacing times the sum of the charges shifted through all bonds. The interface bond supplies the 0.07 eV, and the bonds inside the two materials supply the rest.

**The same junction with other surfaces.** Now change the free surfaces. Lower the orbital energy of A's end planes by 1.0 eV and raise that of B's end planes by 1.0 eV. In the isolated slabs this affects both ends. In the joined system it affects the outer ends alone, since the inner surfaces no longer exist; the interface bond and all other parameters are held fixed.

Electrons gather on A's outermost planes and leave B's. The affinities become 4.199 eV for A and 3.868 eV for B, while both bulk gaps stay the same to about 1 meV. Anderson's rule now gives $\Delta E_c=+0.330$ eV and places B's conduction edge above A's. The direct offset is still $-0.474$ eV. The correction has become $D=-0.804$ eV, and again

$$0.330-0.804=-0.474\ \mathrm{eV}.$$

One interface thus has two Anderson predictions, of opposite sign. An affinity difference cannot in general be a junction offset, because it depends on surfaces that the junction does not contain.

## The general statement

Let $\Delta E_v=E_v^B-E_v^A$, and let $\delta\rho$ be the plane-averaged charge density of the joined pair minus the densities of the two separate bodies, each with its free surfaces. Then

$$\boxed{\begin{aligned}\Delta E_c&=\chi_A-\chi_B+D,\\ \Delta E_v&=I_A-I_B+D,\end{aligned}\qquad D=-\frac{e}{\epsilon_0}\int z\,\delta\rho(z)\,dz}$$

The conditions are these. The interface is flat and has no net charge. Both bodies are thick enough to be bulk-like away from it, with the same gaps as before contact. Slow band bending by dopants is left out, so the offsets are those at flat band. The integral covers the interface region; the outer surfaces are the same before and after joining and cancel in $\delta\rho$.

## Proof

**Separate bodies.** Take the vacuum level between the facing surfaces as the zero of energy. Deep inside A the conduction edge is then at $-\chi_A$, and deep inside B at $-\chi_B$, by the definition of affinity.

**Frozen superposition.** Bring the bodies together and add their charge densities unchanged. Beyond its own surface, a neutral flat body has zero field, because the field there is proportional to its total charge per area. Its potential is constant there and equal to its vacuum value, chosen as zero. So B's charge adds nothing to the potential deep in A, and A's charge adds nothing deep in B. This remains true if the surface tails overlap, since potentials of given charges add. The edges stay at $-\chi_A$ and $-\chi_B$, and their difference is Anderson's rule.

**Relaxation.** The real density differs from the superposition by $\delta\rho$, which produces a potential $\delta\phi$. Deep in each body the material is bulk again, so $\delta\phi$ is constant there and shifts every electron level by $-e\,\delta\phi$:

$$E_c^A=-\chi_A-e\,\delta\phi(-L),\qquad E_c^B=-\chi_B-e\,\delta\phi(L),$$

where $\pm L$ are points beyond the interface region. Subtraction gives

$$\Delta E_c=\chi_A-\chi_B-e\,[\delta\phi(L)-\delta\phi(-L)] .$$

**The potential step.** Poisson's equation is $\delta\phi''=-\delta\rho/\epsilon_0$. Multiply by $z$ and integrate the left side by parts:

$$\int_{-L}^{L}z\,\delta\phi''\,dz=\big[z\,\delta\phi'\big]_{-L}^{L}-\int_{-L}^{L}\delta\phi'\,dz .$$

The bracket vanishes, because $\delta\phi$ is constant near both end points. The last integral is $\delta\phi(L)-\delta\phi(-L)$. Hence

$$\delta\phi(L)-\delta\phi(-L)=\frac1{\epsilon_0}\int_{-L}^{L}z\,\delta\rho\,dz .$$

Multiplication by $-e$ gives $D$ as stated, with $c=-1$. The valence edge moves with the same potential, so the argument holds with $I$ in place of $\chi$. $\blacksquare$

## What the statement implies

**Sign.** If the dipole moment of $\delta\rho$ is positive, that is, if it points from A to B, $D$ is negative and B's bands lie lower relative to A's than Anderson's rule predicts. If the moment is negative, they lie higher. The direction in which electrons cross does not fix the sign by itself. In the chain, the same net number of electrons moves to B with either kind of surface, because each separate body is neutral and the joined interface is the same. Yet $D$ is positive with the plain surfaces and negative with the changed ones, where $\delta\rho$ also contains the loss of the dipoles on the two facing surfaces.

**One free number.** Since $I-\chi=E_g$, subtracting the two offsets gives

$$\Delta E_c-\Delta E_v=(\chi_A-I_A)-(\chi_B-I_B)=E_g^B-E_g^A .$$

The dipole cannot change this difference. It slides one gap past the other, and may thereby change the type of alignment.

**Change of surface.** Let new surface treatments change the affinities by $s_A$ and $s_B$ and leave the interface as it was. The offset is unchanged, so

$$D_{\rm new}=D-s_A+s_B .$$

In the chain, $s_A=4.199-3.696=0.503$ eV and $s_B=3.868-4.395=-0.527$ eV. This gives $0.225-0.503-0.527=-0.805$ eV, which agrees with the computed $-0.804$ eV within rounding. A quoted interface dipole has a meaning only together with the surfaces on which the affinities were taken.

**Two charged sheets, and why $\epsilon_0$ appears.** Let $\delta\rho$ consist of a sheet $-\sigma$ at $-d/2$ and a sheet $+\sigma$ at $+d/2$. Then $\int z\,\delta\rho\,dz=\sigma d$ and $D=-e\sigma d/\epsilon_0$. No dielectric constant enters, because $\delta\rho$ is the total charge, including the polarization of the materials. If one counts instead an inserted charge $\sigma_{\rm ins}$ in a medium of relative permittivity $\epsilon_r$, polarization cancels all but $\sigma=\sigma_{\rm ins}/\epsilon_r$, and $D=-e\sigma_{\rm ins}d/(\epsilon_r\epsilon_0)$. Using the total charge and dividing by $\epsilon_r$ as well would count screening twice.

**Net charge.** If $\int\delta\rho\,dz\neq0$, the field cannot vanish on both sides. The bands then slope, the integral depends on the origin, and a single flat-band offset is not defined by this formula.

## A GaAs/Ge junction in engineering units

Let A be GaAs and B be Ge, joined on a nonpolar (110) plane at 300 K. Rough typical values are affinities of 4.1 and 4.0 eV, gaps of 1.4 and 0.7 eV, and a valence edge about 0.5 eV higher in Ge. Anderson's rule gives

$$\Delta E_c=4.1-4.0=+0.1\ \mathrm{eV},\qquad \Delta E_v=5.5-4.7=+0.8\ \mathrm{eV}.$$

With these inputs both edges of Ge would lie above those of GaAs, a staggered alignment. That type is not a firm prediction of the rule: $\Delta E_c=+0.1$ eV is smaller than the uncertainty of the affinities, and values such as 4.07 eV for GaAs and 4.13 eV for Ge reverse its sign. The overestimate of $\Delta E_v$ survives such changes. The rough valence offset requires instead

$$D=0.5-0.8=-0.3\ \mathrm{eV},\qquad \Delta E_c=0.1-0.3=-0.2\ \mathrm{eV}.$$

The gap of Ge then lies inside that of GaAs, a straddling alignment that confines both electrons and holes in Ge. With these gaps, this type holds for any valence offset between 0 and 0.7 eV.

The value of $D$ is less certain than the alignment. Errors of 0.1 eV in each affinity allow $D$ to lie between $-0.5$ and $-0.1$ eV. They do not touch $\Delta E_c$, which follows from the valence offset and the gaps: $0.5+0.7-1.4=-0.2$ eV. An error in the valence offset, however, passes fully into $\Delta E_c$.

The charge needed is small. The dipole per area is $0.3/18.1=0.0166\ e/\mathrm{nm}$. Spread over one (110) plane spacing of 0.200 nm, it corresponds to sheets of $0.083\ e/\mathrm{nm^2}$, positive on the Ge side. A (110) surface cell of $0.226\ \mathrm{nm^2}$ then carries $0.0187\,e$. Integrating Poisson's equation twice for two such sheets, smeared to unequal widths, returned $-0.3000$ eV, so the step does not depend on the sheets being sharp. The $0.0187\,e$ is an equivalent charge and not a count of electrons that crossed, since $D$ also contains the loss of the two free-surface dipoles.

For a device the shift is large. At flat band, a hole passing from Ge to GaAs climbs 0.5 eV and not 0.8 eV. With $k_BT=25.85$ meV, Anderson's rule makes the Boltzmann factor too small by a factor $e^{0.3/0.02585}\sim10^5$. Because of the exponential, the range of $D$ given above spreads this factor from about 50 to over $10^8$.

Real junctions break several of the assumptions. The shifts estimated in this paragraph all stay well below 0.3 eV. Take n-type GaAs doped to $10^{17}\ \mathrm{cm^{-3}}$ with 0.5 eV of band bending. The depletion layer is 85 nm wide and its largest field is 0.118 MV/cm. This changes the bands by 2.4 meV across the dipole, but by up to 24 meV over a photoemission probing depth of 2 nm, which matters when an offset is extracted. Degeneracy moves the Fermi level by 2 meV. A strain of 0.1% with a deformation potential of 10 eV gives 10 meV. Heating by 100 K at 0.4 meV/K changes a gap by 40 meV; if both gaps shrink equally, $\Delta E_c-\Delta E_v$ is unaffected. Tunnelling through the depletion barrier, unlike the hopping across the interface bond in the chain, alters the current and not the offset. The barrier has the form $V_b(1-x/w)^2$, with height $V_b=0.5$ eV and depletion width $w$. For an electron of mass $m=0.067\,m_e$ at its foot, the semiclassical exponent is
$$\frac{2}{\hbar}\int_0^w\sqrt{2mV_b}\,\Big(1-\frac xw\Big)dx=\frac{\sqrt{2mV_b}\,w}{\hbar},$$
which is about 80. Transmission there is negligible, though it grows towards the top.

Of the assumptions examined here, that of a nonpolar plane has the largest effect. At an abrupt (001) interface, each Ga or As atom has two bonds to Ge. Ge supplies one electron per bond, Ga supplies $3/4$ and As $5/4$. Each bond needs two, so every interface atom leaves a deficit or surplus of half an electron. If the resulting field lay on one side, with a mean relative permittivity of 14.5, it would be 39 MV/cm (44 in GaAs with permittivity 13, 35 in Ge with 16), roughly a hundred times the breakdown field of GaAs. Such an interface must compensate its charge, for instance by mixing atoms across planes. Moving that charge by one plane shifts the bands by 0.55 eV. In a model of screened plane charges, this is the spread between an interface with one mixed As/Ge plane and one with one mixed Ga/Ge plane, which lie about 0.28 eV on either side of the nonpolar offset. This is a scale and not a prediction, but it is comparable with the 0.3 eV inferred above, so an offset for a polar interface has to be stated together with its atomic arrangement. The numerical output below lists the values used here.

## Table of computed values

```
Chain: 120 planes per slab, spacing 0.25 nm
Lateral cell area: 2.0 nm^2
Strong hopping: 2.0 eV; weak A, B: 1.2, 1.3 eV
Band centres A, B: -4.5, -5.1 eV
Interface hopping: 1.2 eV
Cut bond: D: 0.000000 eV (magnitude)
Cut bond: joined gap: 0.908 eV
Plain chi A, B: 3.696, 4.395 eV
Plain I A, B: 5.304, 5.805 eV
Plain Anderson dEc: -0.699 eV
Plain D from charge: 0.225 eV
Plain direct dEc: -0.474 eV
Plain direct dEv: -0.276 eV
Plain joined gap: 1.133 eV
Treated chi A, B: 4.199, 3.868 eV
Treated I A, B: 5.806, 5.277 eV
Treated Anderson dEc: 0.330 eV
Treated D from charge: -0.804 eV
Treated direct dEc: -0.474 eV
Treated direct dEv: -0.276 eV
Treated joined gap: 1.133 eV
Treated end-plane shifts A, B: -1.0, +1.0 eV
Plain: electrons moved to B: 0.0327 per lateral cell
Rough chi GaAs, Ge: 4.1, 4.0 eV
Rough gaps GaAs, Ge: 1.4, 0.7 eV
Rough valence offset, Ge minus GaAs: 0.5 eV
Anderson dEc, dEv: 0.1, 0.8 eV
Inferred D: -0.3 eV
D by double integration: -0.3000 eV
D range, affinity errors 0.1 eV each: -0.5 to -0.1 eV
Conduction offset, Ge minus GaAs: -0.2 eV
Dipole per area: 0.0166 e/nm
Lattice constant, (110) spacing: 0.565, 0.200 nm
(110) cell area: 0.226 nm^2
Equivalent charge per (110) cell: 0.0187 e
Temperature, kT: 300 K, 25.85 meV
Hole Boltzmann factor error: 1.10e+05 (no unit)
Doping, bending: 1e+17 cm^-3, 0.5 V
Permittivity GaAs, Ge: 13.0, 16.0 (relative)
Depletion width, field: 84.8 nm, 0.118 MV/cm
Drop over dipole; 2.0 nm probe: 2.4; 23.6 meV
GaAs mass, tunnelling energy: 0.067 m_e, 6.29 meV
Degeneracy shift: 2.09 meV
Strain 0.1% at 10 eV: 10 meV
Gap change at 0.4 meV/K over 100 K: 40 meV
Abrupt polar (001) field: 39 MV/cm
Polar charge moved one plane: shift: 0.55 eV
```
